# Reservoirs and the energy of a distant oxygen vacancy–interstitial pair: a program that tests the result

```python
"""
Result under test: for an oxygen vacancy of charge +2e and a distant oxygen
interstitial of charge -2e in the same crystal,
    E_f(vacancy) + E_f(interstitial) = E(vac) + E(int) - 2 E(bulk),
independent of the oxygen chemical potential mu and the Fermi level E_F.
E(...) are total energies of cells; E_F is measured from the valence band top.
Formation energy = cell energy change - n*mu + q*(band top + E_F), with n the
number of oxygen atoms added and q the defect charge in units of e.
Test system: a ring of metal (M) and oxygen (O) orbitals, two spins, with
non-interacting electrons. M supplies two electrons, a neutral O supplies none,
so a filled O orbital represents an O(2-) ion. Energies are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

CELLS = 60
METAL_LEVEL = 5.8          # oxygen lattice level is the zero of energy
HOPPING = 1.0
VACANCY_HOPPING = -2.0     # direct M-M coupling across the empty O site
INTERSTITIAL_LEVEL = 1.2
INTERSTITIAL_HOPPING = 0.8
FAR_CELL = CELLS // 2


def near_vacancy(cell):
    """True in the half of the ring centred on cell 0."""
    return np.minimum(cell, CELLS - cell) <= CELLS // 4


def solve_ring(vacancy=False, interstitial_cell=None,
               interstitial_level=INTERSTITIAL_LEVEL, potential_step=0.0):
    """Levels, orbitals and cell index of every site; vacancy is in cell 0."""
    size = 2 * CELLS + 1
    h = np.zeros((size, size))
    cell = np.append(np.repeat(np.arange(CELLS), 2), 0)
    keep = np.ones(size, dtype=bool)
    for j in range(CELLS):
        metal, oxygen, next_metal = 2*j, 2*j + 1, (2*j + 2) % (2*CELLS)
        h[metal, metal] = METAL_LEVEL
        for m in (metal, next_metal):
            h[m, oxygen] = h[oxygen, m] = HOPPING
    if vacancy:
        keep[1] = False
        h[0, 2] = h[2, 0] = VACANCY_HOPPING
    if interstitial_cell is None:
        keep[-1] = False
    else:
        cell[-1] = interstitial_cell
        h[-1, -1] = interstitial_level
        m = 2 * interstitial_cell
        h[-1, m] = h[m, -1] = INTERSTITIAL_HOPPING
    # An electron has potential energy -e*phi.
    h -= np.diag(potential_step * near_vacancy(cell))
    levels, orbitals = np.linalg.eigh(h[np.ix_(keep, keep)])
    return levels, orbitals, cell[keep]


def ground_energy(solution, electrons):
    return 2 * np.sum(solution[0][:electrons // 2])


def electrons_near_vacancy(solution, electrons):
    _, orbitals, cell = solution
    density = 2 * np.sum(orbitals[:, :electrons // 2]**2, axis=1)
    return np.sum(density[near_vacancy(cell)])


# Separate charged cells with reservoirs, against one closed neutral cell.
neutral_count = 2 * CELLS
bulk = solve_ring()
vac = solve_ring(vacancy=True)
inter = solve_ring(interstitial_cell=FAR_CELL)
pair = solve_ring(vacancy=True, interstitial_cell=FAR_CELL)
e_bulk = ground_energy(bulk, neutral_count)
e_vac = ground_energy(vac, neutral_count - 2)
e_int = ground_energy(inter, neutral_count + 2)
band_top = bulk[0][CELLS - 1]
gap = bulk[0][CELLS] - band_top
closed_pair = ground_energy(pair, neutral_count) - e_bulk


def formation(cell_energy, oxygen_added, charge, mu, fermi):
    return (cell_energy - e_bulk - oxygen_added * mu
            + charge * (band_top + fermi))


print("TEST RING")
print(f"number of cells: {CELLS}")
print(f"band gap: {gap:.3f} eV")
print(f"vacancy gap level above band top: {vac[0][CELLS-1]-band_top:.3f} eV")
print(f"interstitial gap level above band top: {inter[0][CELLS]-band_top:.3f} eV")
for mu, fermi in ((-3.0, 2.0), (-4.0, 2.0), (-4.0, 2.8)):
    f_vac = formation(e_vac, -1, 2, mu, fermi)
    f_int = formation(e_int, 1, -2, mu, fermi)
    assert abs(f_vac + f_int - closed_pair) < 1e-9
    print(f"mu {mu:.1f} eV, E_F {fermi:.1f} eV: vacancy {f_vac:.4f}, "
          f"interstitial {f_int:.4f}, sum {f_vac+f_int:.4f} eV")
print(f"closed neutral cell with both defects: {closed_pair:.4f} eV")

# The closed cell must choose the charges by itself.
bulk_half = electrons_near_vacancy(bulk, neutral_count)
transfer = electrons_near_vacancy(pair, neutral_count) - bulk_half
assert abs(transfer + 2) < 1e-8
print(f"electron change in vacancy half of ring: {transfer:.4f}")
high = solve_ring(True, FAR_CELL, interstitial_level=5.0)
high_int = solve_ring(interstitial_cell=FAR_CELL, interstitial_level=5.0)
high_transfer = electrons_near_vacancy(high, neutral_count) - bulk_half
charged_sum = (e_vac + ground_energy(high_int, neutral_count + 2) - 2*e_bulk)
neutral_gain = charged_sum - (ground_energy(high, neutral_count) - e_bulk)
assert abs(high_transfer) < 1e-8 and neutral_gain > 0.1
print(f"raised interstitial gap level: {high_int[0][CELLS]-band_top:.3f} eV")
print(f"electron change with raised level: {abs(high_transfer):.4f}")
print(f"neutral pair then cheaper by: {neutral_gain:.3f} eV")

# Dependence on separation: the sum describes distant defects only.
separate_sum = e_vac + e_int - 2 * e_bulk
deviations = []
for distance in (0, 2, FAR_CELL - 1):
    close = solve_ring(vacancy=True, interstitial_cell=1 + distance)
    deviations.append(ground_energy(close, neutral_count) - e_bulk - separate_sum)
    print(f"pair energy minus distant sum, {distance} cells apart: "
          f"{deviations[-1]:.1e} eV")
assert abs(deviations[0]) > 1e-3
assert abs(deviations[0]) > abs(deviations[1]) > abs(deviations[2])
assert abs(deviations[2]) < 1e-9

# Potential difference between the two sites, with either sign.
for step in (0.4, -0.4):
    biased_bulk = solve_ring(potential_step=step)
    biased_pair = solve_ring(True, FAR_CELL, potential_step=step)
    shift = (ground_energy(biased_pair, neutral_count)
             - ground_energy(biased_bulk, neutral_count) - closed_pair)
    assert abs(shift - 2 * step) < 1e-8
    print(f"vacancy-side potential {step:+.1f} V: pair energy shift {shift:+.4f} eV")

# Rough typical hafnia values; mu is relative to half an O2 molecule.
vac_at_zero, int_at_zero = -0.8, 6.6
vac_transition, int_transition = 3.6, 2.4
print("HAFNIA EXAMPLE (rough typical inputs)")
print(f"vacancy energy at mu=0, E_F=0: {vac_at_zero:.1f} eV")
print(f"interstitial energy at mu=0, E_F=0: {int_at_zero:.1f} eV")
print(f"vacancy (2+/0) level: {vac_transition:.1f} eV")
print(f"interstitial (0/2-) level: {int_transition:.1f} eV")
for label, mu, fermi in (("O-rich", 0.0, 3.0), ("O-poor", -4.7, 3.0),
                         ("O-poor, higher E_F", -4.7, 3.5)):
    assert int_transition < fermi < vac_transition
    f_vac = vac_at_zero + mu + 2 * fermi
    f_int = int_at_zero - mu - 2 * fermi
    print(f"{label}: mu {mu:.1f}, E_F {fermi:.1f}, vacancy {f_vac:.1f}, "
          f"interstitial {f_int:.1f}, sum {f_vac+f_int:.1f} eV")

# Sizes of neglected effects.
permittivity = 20.0
separation_nm = 2.0
field_mv_cm = 2.0
gate_distance_nm = 0.5
temperature = 1300.0
coulomb_ev_nm = const.e / (4*np.pi*const.epsilon_0*permittivity) * 1e9

# Cross term of the field energy of two unit charges, by quadrature in space.
# Spherical coordinates are centred on the first charge.
nodes, weights = np.polynomial.legendre.leggauss(16)
field_integral = 0.0
for cosine, weight in zip(nodes, weights):
    def radial(r):
        return ((r - separation_nm*cosine)
                / (r*r + separation_nm**2 - 2*r*separation_nm*cosine)**1.5)
    inside = quad(radial, 0, separation_nm, epsabs=1e-10)[0]
    outside = quad(radial, separation_nm, np.inf, epsabs=1e-10)[0]
    field_integral += 0.5 * weight * (inside + outside)
assert abs(field_integral - 1/separation_nm) < 1e-7
coulomb_energy = -4 * coulomb_ev_nm / separation_nm

# Image energy from the induced charge on a flat ideal metal surface.
induced = quad(lambda rho: -gate_distance_nm * rho
               / (rho*rho + gate_distance_nm**2)**2, 0, np.inf)[0]
image_energy = -4 * coulomb_ev_nm / (4 * gate_distance_nm)
assert abs(0.5 * 4 * coulomb_ev_nm * induced - image_energy) < 1e-8

# Three modes of the moved ion: explicit quantum levels against classical limit.
thermal = const.k * temperature / const.e
lattice_quantum, interstitial_quantum = 0.050, 0.040
quantum_number = np.arange(2000)


def oscillator_free_energy(quantum):
    return -thermal * np.log(np.sum(
        np.exp(-(quantum_number + 0.5) * quantum / thermal)))


vibration = 3 * (oscillator_free_energy(interstitial_quantum)
                 - oscillator_free_energy(lattice_quantum))
classical = 3 * thermal * np.log(interstitial_quantum / lattice_quantum)
assert abs(vibration - classical) < 2e-3   # finite quantum size at this T

potential_difference = field_mv_cm * 0.1 * separation_nm
high_fermi = 4.1
print("NEGLECTED EFFECTS")
print(f"relative permittivity: {permittivity:.0f}")
print(f"defect separation: {separation_nm:.1f} nm")
print(f"oxide field: {field_mv_cm:.1f} MV/cm")
print(f"potential difference between sites: {potential_difference:.2f} V")
print(f"field shift of pair energy, either sign: {2*potential_difference:.2f} eV")
print(f"Coulomb attraction of pair: {coulomb_energy:.3f} eV")
print(f"single-defect distance from metal gate: {gate_distance_nm:.1f} nm")
print(f"single-defect image energy: {image_energy:.3f} eV")
print(f"anneal temperature: {temperature:.0f} K")
print(f"thermal energy kT: {thermal:.4f} eV")
print(f"lattice and interstitial vibration quanta: "
      f"{lattice_quantum:.3f}, {interstitial_quantum:.3f} eV")
print(f"vibrational shift, quantum levels: {vibration:.3f} eV")
print(f"vibrational shift, classical formula: {classical:.3f} eV")
print(f"higher Fermi level considered: {high_fermi:.1f} eV")
print(f"neutral vacancy then cheaper by: {2*(high_fermi-vac_transition):.1f} eV")
print("done: every assertion held")
```

Printed output:

```
TEST RING
number of cells: 60
band gap: 5.800 eV
vacancy gap level above band top: 4.021 eV
interstitial gap level above band top: 1.098 eV
mu -3.0 eV, E_F 2.0 eV: vacancy 1.5533, interstitial 1.1571, sum 2.7103 eV
mu -4.0 eV, E_F 2.0 eV: vacancy 0.5533, interstitial 2.1571, sum 2.7103 eV
mu -4.0 eV, E_F 2.8 eV: vacancy 2.1533, interstitial 0.5571, sum 2.7103 eV
closed neutral cell with both defects: 2.7103 eV
electron change in vacancy half of ring: -2.0000
raised interstitial gap level: 4.595 eV
electron change with raised level: 0.0000
neutral pair then cheaper by: 1.148 eV
pair energy minus distant sum, 0 cells apart: -5.3e-02 eV
pair energy minus distant sum, 2 cells apart: -3.7e-06 eV
pair energy minus distant sum, 29 cells apart: -4.3e-14 eV
vacancy-side potential +0.4 V: pair energy shift +0.8000 eV
vacancy-side potential -0.4 V: pair energy shift -0.8000 eV
HAFNIA EXAMPLE (rough typical inputs)
vacancy energy at mu=0, E_F=0: -0.8 eV
interstitial energy at mu=0, E_F=0: 6.6 eV
vacancy (2+/0) level: 3.6 eV
interstitial (0/2-) level: 2.4 eV
O-rich: mu 0.0, E_F 3.0, vacancy 5.2, interstitial 0.6, sum 5.8 eV
O-poor: mu -4.7, E_F 3.0, vacancy 0.5, interstitial 5.3, sum 5.8 eV
O-poor, higher E_F: mu -4.7, E_F 3.5, vacancy 1.5, interstitial 4.3, sum 5.8 eV
NEGLECTED EFFECTS
relative permittivity: 20
defect separation: 2.0 nm
oxide field: 2.0 MV/cm
potential difference between sites: 0.40 V
field shift of pair energy, either sign: 0.80 eV
Coulomb attraction of pair: -0.144 eV
single-defect distance from metal gate: 0.5 nm
single-defect image energy: -0.144 eV
anneal temperature: 1300 K
thermal energy kT: 0.1120 eV
lattice and interstitial vibration quanta: 0.050, 0.040 eV
vibrational shift, quantum levels: -0.076 eV
vibrational shift, classical formula: -0.075 eV
higher Fermi level considered: 4.1 eV
neutral vacancy then cheaper by: 1.0 eV
done: every assertion held
```
